# How much polarization energy does a frozen 1s core miss?

**Question.** A PAW calculation of lithium fluoride can treat the Li 1s² shell as a frozen core, with the density it has in the free atom. In the crystal the cation is surrounded by charged ions, whose electric field could polarize that shell. How much energy is lost by forbidding this, and how does the loss depend on the nuclear charge, the ionic distance and the distortion of the lattice?

**Answer.** To leading order, in which the field is taken as uniform across the core, the loss is fixed by two quantities, the dipole polarizability of the core and the electric field at the cation. The first can be estimated from a hydrogenic orbital. The second needs care, because the field of one neighbouring ion is not the field of the crystal.

### What freezing the core leaves out

The algebra is in atomic units. The electron has charge \(-1\), the nucleus is held at the origin, and a static field \(E\) points along \(z\). Each electron then has the additional potential energy \(+Ez\). The force of the field on the net charge of the ion is a separate matter and does not enter.

A frozen closed-shell core has a spherical density \(n_0(r)\). Its energy changes by

\[
E\int n_0(r)\,z\,d^3r=0 ,
\]

because the integrand is odd in \(z\). All other parts of the core energy depend on orbitals that have not changed. The frozen core is therefore indifferent to a uniform field.

A relaxed core acquires a dipole moment \(p=-\langle\sum_i z_i\rangle\), which is \(p=\alpha E\) in a weak field. This defines the polarizability \(\alpha\). Since the relaxed energy \(W\) is stationary with respect to the wavefunction, only the explicit dependence on \(E\) contributes to its derivative:

\[
\frac{dW}{dE}=\Big\langle\sum_i z_i\Big\rangle=-\alpha E .
\]

Take the frozen core to be the relaxed core at zero field, here that of the free Li⁺ ion. The spherical difference between the core of the neutral atom and that of the ion gives a separate error already at zero field: using the 1s orbital of the free atom in free Li⁺ raises the energy by about \(3\times10^{-4}\) eV in Hartree–Fock and by a few meV with the PBE functional. This error is not included in the field-dependent energies below, and its value in the crystal is not estimated. Integration from zero field then gives the neglected energy, relaxed minus frozen,

\[
\Delta W=-\tfrac12\alpha E^2 .
\]

It is negative, so the frozen-core energy is too high.

### The polarizability of one 1s electron

Let one electron move in the potential \(-\zeta/r\). Its ground state and energy are

\[
\psi_0=\sqrt{\zeta^3/\pi}\;e^{-\zeta r},\qquad W_0=-\tfrac12\zeta^2 .
\]

With \(H_0=-\tfrac12\nabla^2-\zeta/r\), the first-order energy \(\langle\psi_0|Ez|\psi_0\rangle\) vanishes by parity. The first-order wavefunction \(\psi_1\) obeys

\[
(H_0-W_0)\psi_1=-Ez\,\psi_0 .
\]

Write \(\psi_1=F\psi_0\). The terms in which \(H_0-W_0\) acts on \(\psi_0\) alone cancel, and \(\nabla\psi_0=-\zeta\hat{\mathbf r}\psi_0\), so that

\[
(H_0-W_0)F\psi_0=-\tfrac12\psi_0\nabla^2F-\nabla F\cdot\nabla\psi_0
=\Big(-\tfrac12\nabla^2F+\zeta\,\partial_rF\Big)\psi_0 .
\]

The source is proportional to \(z\), which suggests \(F=Ez\,h(r)\). The two derivatives needed are

\[
\nabla^2(zh)=z\Big(h''+\frac{2h'}{r}\Big)+2\,\partial_zh
=z\Big(h''+\frac{4h'}{r}\Big),\qquad
\partial_r(zh)=z\Big(\frac hr+h'\Big).
\]

Dividing by \(Ez\psi_0\) leaves

\[
-\tfrac12\Big(h''+\frac{4h'}r\Big)+\zeta\Big(\frac hr+h'\Big)=-1 .
\]

Try \(h=a+br\). The terms in \(1/r\) require \(-2b+\zeta a=0\), and the constant terms require \(2\zeta b=-1\). Hence \(b=-1/(2\zeta)\), \(a=-1/\zeta^2\), and

\[
\psi_1=-\frac{E}{\zeta^2}\,z\Big(1+\frac{\zeta r}{2}\Big)\psi_0 .
\]

This function is normalizable and orthogonal to \(\psi_0\). It is the required solution, because the only normalizable function that could be added to it is a multiple of \(\psi_0\).

The second-order equation is \((H_0-W_0)\psi_2+Ez\psi_1=W_2\psi_0\). Projecting it on \(\psi_0\) removes the first term and gives \(W_2=\langle\psi_0|Ez|\psi_1\rangle\). For a spherical state \(z^2\) may be replaced by \(r^2/3\), and the radial averages are

\[
\langle r^k\rangle=4\zeta^3\int_0^\infty r^{k+2}e^{-2\zeta r}dr=\frac{(k+2)!}{2^{k+1}\zeta^k},
\qquad \langle r^2\rangle=\frac{3}{\zeta^2},\quad \langle r^3\rangle=\frac{15}{2\zeta^3}.
\]

Therefore

\[
W_2=-\frac{E^2}{3\zeta^2}\Big(\langle r^2\rangle+\frac\zeta2\langle r^3\rangle\Big)
=-\frac{E^2}{3\zeta^4}\Big(3+\frac{15}{4}\Big)=-\frac{9E^2}{4\zeta^4}.
\]

Comparison with \(-\alpha E^2/2\) gives

\[
\alpha_{1s}=\frac{9}{2\zeta^4}.
\]

The fourth power has a simple origin. The orbital radius scales as \(1/\zeta\), so the squared dipole matrix elements scale as \(1/\zeta^2\). The excitation energies in the denominators scale as \(\zeta^2\), which supplies the other two powers.

### Which charge to use

In Li⁺ each 1s electron partly screens the nucleus, of charge \(Z=3\), from the other. A reasonable \(\zeta\) is the one that minimizes the energy of two electrons in the same orbital \(\psi_0\). Each has kinetic energy \(\tfrac12\int|\nabla\psi_0|^2d^3r=\zeta^2/2\) and nuclear attraction \(-Z\langle1/r\rangle=-Z\zeta\).

For the repulsion \(J\), let \(D(r)=4\zeta^3r^2e^{-2\zeta r}\) be the radial density. The charge inside radius \(r\) is

\[
Q(r)=\int_0^rD\,dr'=1-e^{-2\zeta r}(1+2\zeta r+2\zeta^2r^2).
\]

A spherical shell acts on an electron outside it as if its charge were at the centre. Either electron can be the outer one, which gives a factor 2:

\[
J=2\int_0^\infty\frac{D(r)Q(r)}{r}\,dr
=8\zeta^3\left[\frac1{4\zeta^2}-\frac1{16\zeta^2}-\frac1{16\zeta^2}-\frac3{64\zeta^2}\right]=\frac58\zeta .
\]

The four terms in the bracket are the integrals of \(re^{-2\zeta r}\), \(re^{-4\zeta r}\), \(2\zeta r^2e^{-4\zeta r}\) and \(2\zeta^2r^3e^{-4\zeta r}\). The total energy and its minimum are

\[
W(\zeta)=\zeta^2-2Z\zeta+\tfrac58\zeta,\qquad
2\zeta-2Z+\tfrac58=0,\qquad Z_{\rm eff}=Z-\tfrac5{16}.
\]

Treating the two electrons as independent in this effective charge gives

\[
\alpha_{\rm core}\approx\frac{9}{Z_{\rm eff}^4}.
\]

For lithium \(Z_{\rm eff}=2.6875\), and \(\alpha_{\rm core}\approx9/52.17=0.1725\) in atomic units, or 0.0256 Å³.

This step is the weak one. The charge was chosen to give a good energy, not a good response, and a small relative error in it appears fourfold in the polarizability: \(\delta\alpha/\alpha=-4\,\delta Z_{\rm eff}/Z_{\rm eff}\). No screening, \(Z_{\rm eff}=3\), would give 0.0165 Å³. Screening by a full electron, \(Z_{\rm eff}=2\), would give 0.0834 Å³.

A direct calculation decides how good the choice is. The energy of Li⁺ was computed with and without a uniform field of 0.02 atomic units, in an uncontracted Gaussian basis of 12 s, 7 p and 5 d shells, and \(\alpha\) was taken from the energy lowering. The results are 0.0281 Å³ in Hartree–Fock, 0.0308 Å³ with the PBE functional and 0.0285 Å³ in CCSD. For two electrons CCSD includes all correlation that the basis can describe; basis error and relativity remain.

The hydrogenic estimate is thus 9% below Hartree–Fock, 10% below CCSD and 17% below PBE. The charge that would reproduce the Hartree–Fock value is 2.63, only 2.3% below 2.6875, in line with the fourfold sensitivity. In a PBE calculation the energy missing is that of the PBE core, so there the 17% is the relevant error.

### The value is per 1s electron, not per core electron

A core with a filled \(n=2\) shell cannot be treated by multiplying \(9/(2\zeta^4)\) by the number of electrons. For independent electrons in the potential \(-\zeta/r\), the \(n=2\) levels were found by diagonalizing the Hamiltonian in a weak field, in a basis of Laguerre functions. The 2s and 2p levels are degenerate. The two \(m=0\) combinations of 2s and 2p shift linearly with the field, by equal and opposite amounts, and the \(m=\pm1\) levels have no linear shift, so the linear terms cancel in the sum over the shell. The quadratic part of the sum corresponds to \(162/\zeta^4\) per electron, 36 times the 1s value at the same charge. The estimate used here is therefore confined to 1s² cores, and Li⁺ is such a case.

### The field at the cation

Model the crystal as a rocksalt lattice of point charges \(\pm1\) with cation–anion distance \(d\). Every cation site is a centre of inversion. Inversion maps the lattice onto itself and reverses the field vector at the site, so the field equals its own negative and vanishes. This holds if there is no macroscopic field, such as that of charged surfaces or an applied voltage. In the undistorted crystal the dipole polarization energy of the core is then zero, however strong the fields of the individual ions.

A field can appear only when the inversion symmetry is broken, although other symmetries, such as that of a tetrahedral site, can still forbid it. For a change at one neighbouring anion, superposition gives the field without a lattice sum. Put the cation at the origin and one of its anions at \(d\hat{\mathbf z}\). The field of this negative charge at the origin points towards it and equals \(+\hat{\mathbf z}/d^2\). All other ions together must produce \(-\hat{\mathbf z}/d^2\), since the total is zero.

If that anion is missing, what remains has the magnitude

\[
E_{\rm vac}=\frac1{d^2}.
\]

The field of a single neighbour, \(1/d^2\), is thus the field beside an anion vacancy, not the field in the perfect crystal. If instead the anion moves towards the cation by \(u\), the field is

\[
E_u=\frac1{(d-u)^2}-\frac1{d^2}=\frac{2u}{d^3}\Big(1+\frac{3u}{2d}+\dots\Big).
\]

### The neglected energy and its scaling

Inserting the fields into \(-\alpha E^2/2\) gives, for one cation,

\[
\Delta W_{\rm vac}\approx-\frac{9}{2Z_{\rm eff}^4d^4},\qquad
\Delta W_u\approx-\frac{2\alpha u^2}{d^6}=-\frac{18\,u^2}{Z_{\rm eff}^4d^6}\quad(u\ll d).
\]

The loss falls steeply with nuclear charge and with distance. For a small displacement it is quadratic in \(u\), so it acts as a negative correction to a force constant, \(-4\alpha/d^6\) from this one cation, which is \(-0.023\) eV/Å² for the values used below.

For numbers take \(d=2.0\) Å, a round value suited to LiF, and \(u=0.1\) Å. The Coulomb constant is \(e^2/4\pi\varepsilon_0=14.40\) eV Å, so the fields are

\[
E_{\rm vac}=\frac{14.40}{2.0^2}=3.60\ \text{V/Å},\qquad
E_u=14.40\Big(\frac1{1.9^2}-\frac1{2.0^2}\Big)=0.389\ \text{V/Å}.
\]

With \(\alpha\) in Å³ and \(E\) in V/Å, the energy in eV is \(-\alpha E^2/(2\times14.40)\). Hence

\[
\Delta W_{\rm vac}\approx-\frac{0.0256\times3.60^2}{28.80}=-0.0115\ \text{eV},
\]

\[
\Delta W_u\approx-\frac{0.0256\times0.389^2}{28.80}=-1.3\times10^{-4}\ \text{eV}.
\]

In atomic units these are \(-4.2\times10^{-4}\) and \(-4.9\times10^{-6}\) hartree. The small-\(u\) law gives \(-1.15\times10^{-4}\) eV for the second case. It is 14% smaller in magnitude than the value from the full field, because it drops the correction \(3u/(2d)\), which is 7.5% here and enters squared.

These energies belong to one cation. A vacancy has six nearest cations, each with the same field strength, so together they miss about \(6\times0.0115=0.07\) eV. More distant cations add to this. In the unscreened model a cation at distance \(r\) feels \(1/r^2\), and the sum of \((d/r)^4\) over all cation sites is \(6+8/9+24/25+\dots\approx10.2\), which raises the total to about 0.12 eV. The induced core dipoles barely affect one another: a dipole \(\alpha E\) produces at most \(2\alpha E/R^3\) at distance \(R\), and for \(R=\sqrt2\,d\) this is 0.2% of \(E\). The other five dipoles together lower the field at a cation by 0.8%.

For a displaced anion the six cations are not equivalent. To leading order the change is the field of a dipole of magnitude \(u\). It is \(2u/d^3\) at the two cations on the line of motion and \(u/d^3\) at the four beside it. The sum of squares is \((2\times4+4\times1)u^2/d^6=12u^2/d^6\), three times the contribution of one cation on the line.

### How far the estimate can be trusted

The field of a nearby charge is not uniform across the core. To see what this costs, the Hartree–Fock energy of Li⁺ was computed in the potential of the actual point charges, once with the free-ion density frozen and once relaxed. A missing anion is represented by an added charge \(+1\) at its site. The neglected energies are \(-0.0133\) eV for the vacancy and \(-1.6\times10^{-4}\) eV for the displaced anion. The hydrogenic estimates are smaller in magnitude by 14% and 17%. Adding f and g shells to the basis changes the vacancy energy to \(-0.0134\) eV and the second percentage to 18%.

Part of this is the 9% error of the polarizability. The rest appears when the Hartree–Fock \(\alpha\) is used in \(-\alpha E^2/2\): the direct energies are still larger by 5.5% and 9.4% in this basis. The basis has no f shells and so cannot describe an octupole response; with f shells the excesses are about 6% and 11%. The strength of the field is not the reason, since in a uniform field of 3.60 V/Å the quadratic law reproduces the direct energy to 0.05%.

The non-uniform part of the potential also induces a quadrupole, and its size can be estimated in the same hydrogenic model. Let the perturbation be \(v\,r^2P_2(\cos\theta)\) and write \(\psi_1=v\,r^2P_2\,h\,\psi_0\). Since \(\nabla^2(r^2P_2h)=r^2P_2(h''+6h'/r)\), the equation for \(h\) becomes

\[
-\tfrac12\Big(h''+\frac{6h'}r\Big)+\zeta\Big(\frac{2h}r+h'\Big)=-1 .
\]

With \(h=a+br\) the conditions are \(-3b+2\zeta a=0\) and \(3\zeta b=-1\), so \(b=-1/(3\zeta)\) and \(a=-1/(2\zeta^2)\). The angular average of \(P_2^2\) is \(1/5\), and \(\langle r^4\rangle=45/(2\zeta^4)\), \(\langle r^5\rangle=315/(4\zeta^5)\). The energy is

\[
-\frac{v^2}{5}\Big(\frac{\langle r^4\rangle}{2\zeta^2}+\frac{\langle r^5\rangle}{3\zeta}\Big)
=-\frac{v^2}{5\zeta^6}\Big(\frac{45}{4}+\frac{105}{4}\Big)=-\frac{15v^2}{2\zeta^6}.
\]

A unit charge at distance \(d\) has \(|v|=1/d^3\) and \(E=1/d^2\). Relative to the dipole energy \(9E^2/(4\zeta^4)\) the quadrupole contributes

\[
\frac{15}{2\zeta^6d^6}\cdot\frac{4\zeta^4d^4}{9}=\frac{10}{3\zeta^2d^2}.
\]

With \(\zeta=2.6875\) and \(d=2.0\) Å, or 3.78 bohr, this is 3.2%. For a small displacement both coefficients are differentiated with respect to \(d\). This multiplies \(v/E\) by \(3/2\) and the ratio of energies by \(9/4\), giving 7%. The quadrupole thus accounts for more than half of each excess. The remainder comes from the error of the hydrogenic quadrupole response, the higher multipoles, and third-order terms that mix dipole and quadrupole. In Hartree–Fock with f and g shells the quadrupole response is about 40% larger than the hydrogenic one and contributes 4.1% and 9.8%, the octupole 0.4% and 1.8%, and the terms odd in the perturbing charge +1.4% and −0.3%, against total excesses of 6.1% and 11.5%. The third-order terms change sign with the sign of the perturbing charge, so they act in opposite directions in the two cases.

The larger uncertainty lies in the field. The model keeps the ions at their sites and gives them no electronic polarizability, whereas real fluoride ions polarize and the lattice relaxes around a vacancy. If these effects multiply the field by a factor \(s\), the neglected energy changes by \(s^2\). Around a bare vacancy they screen its charge, so \(s\) is expected to be below 1. For the electronic part alone, point dipoles with an assumed polarizability of 0.64 to 0.90 Å³ on fluoride ions at fixed sites give \(s\) between 0.87 and 0.83 at the six nearest cations, which cuts their loss by about 25 to 30%. The effect of lattice relaxation is not computed. A vacancy that has trapped an electron has a different charge distribution, and \(1/d^2\) does not apply to it. The overlap of fluoride electrons with the core is also outside a point-charge model.

Within these limits, freezing Li 1s² costs no dipole energy in perfect LiF, about \(10^{-4}\) eV for a cation on the line of motion of an anion displaced by 0.1 Å, and about 0.01 eV per cation next to a bare anion vacancy. The last figure is for rigid, unpolarizable ions. Because many cations contribute, it can matter when a defect energy is wanted to a few hundredths of an eV, but whether it does depends on how much of the field survives screening and relaxation, of which only the electronic screening was estimated, with point dipoles. Treating the 1s electrons as valence electrons then removes the frozen-core error.
